# The noncollinear LSDA potential from local diagonalisation of the spin-density matrix: verification in Python

```python
"""Noncollinear local spin-density approximation: potential matrix.

Result under test: for the spin-density matrix rho = (n 1 + m.sigma)/2 with
eigenvalues n_plus, n_minus = (n +- |m|)/2 and E = integral e(n_plus, n_minus),
    V = (v_plus + v_minus)/2 1 + (v_plus - v_minus)/2 (m/|m|).sigma,
where v_plus, v_minus are the derivatives of e. Thus V = v0 1 + b.sigma with
b along the line of m. The field is B = b/mu_B (electron Zeeman energy
+mu_B sigma.B). Internal units are SI; m is a number density.
"""
import numpy as np
from scipy import constants as const
from pyscf.dft import libxc

EV = const.e
NM = 1e-9
COULOMB = const.e**2 / (4 * np.pi * const.epsilon_0)
HARTREE = const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0]
MU_B = const.physical_constants["Bohr magneton"][0]
IDENTITY = np.eye(2, dtype=complex)
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
rng = np.random.default_rng(7)


def exchange(n_up, n_down):
    """Dirac exchange: energy density and the two spin potentials."""
    k = (6 / np.pi)**(1 / 3)
    energy = -0.75 * k * COULOMB * (n_up**(4 / 3) + n_down**(4 / 3))
    return energy, -k * COULOMB * np.cbrt(n_up), -k * COULOMB * np.cbrt(n_down)


def from_libxc(code, n_up, n_down):
    up, down = n_up * BOHR**3, n_down * BOHR**3
    exc, vxc = libxc.eval_xc(code, (up, down), spin=1, deriv=1)[:2]
    energy = exc * (up + down) * HARTREE / BOHR**3
    return energy, vxc[0][:, 0] * HARTREE, vxc[0][:, 1] * HARTREE


def exchange_correlation(n_up, n_down):
    """Dirac exchange plus Perdew-Wang correlation."""
    return from_libxc("LDA_X,LDA_C_PW", n_up, n_down)


def density_matrix(n, m):
    return 0.5 * (n[:, None, None] * IDENTITY + np.einsum("pi,iab->pab", m, SIGMA))


def energy_density(rho, functional):
    """Energy density from numerical diagonalisation at each point."""
    w = np.clip(np.linalg.eigvalsh(rho), 0, None)
    return functional(w[:, 1], w[:, 0])[0]


def derived_potential(rho, functional):
    """Derived formula: v0, b, V, v_plus, v_minus; requires m nonzero."""
    n = np.einsum("paa->p", rho).real
    m = np.einsum("iab,pba->pi", SIGMA, rho).real
    size = np.linalg.norm(m, axis=1)
    _, v_plus, v_minus = functional((n + size) / 2, np.clip((n - size) / 2, 0, None))
    v0 = (v_plus + v_minus) / 2
    b = ((v_plus - v_minus) / 2 / size)[:, None] * m
    matrix = v0[:, None, None] * IDENTITY + np.einsum("pi,iab->pab", b, SIGMA)
    return v0, b, matrix, v_plus, v_minus


def numerical_gradient(n, m, functional):
    """Central differences of the energy density in n, m_x, m_y, m_z."""
    variables = np.column_stack([n, m])
    step = 1e-4 * n
    result = np.empty_like(variables)
    for k in range(4):
        values = []
        for sign in (1, -1):
            q = variables.copy()
            q[:, k] += sign * step
            values.append(energy_density(density_matrix(q[:, 0], q[:, 1:]), functional))
        result[:, k] = (values[0] - values[1]) / (2 * step)
    return result[:, 0], result[:, 1:]


# Random local density matrices with arbitrary spin directions.
count = 200
n_rand = rng.uniform(50, 500, count) / NM**3
direction = rng.normal(size=(count, 3))
direction /= np.linalg.norm(direction, axis=1)[:, None]
m_rand = (n_rand * rng.uniform(0.05, 0.9, count))[:, None] * direction
rho_rand = density_matrix(n_rand, m_rand)

# The SI exchange formula against an independent library implementation.
w_rand = np.linalg.eigvalsh(rho_rand)
for ours, library in zip(exchange(w_rand[:, 1], w_rand[:, 0]),
                         from_libxc("LDA_X,", w_rand[:, 1], w_rand[:, 0])):
    assert np.allclose(ours, library, rtol=1e-7, atol=0)

# First-order eigenvalue response against differences of diagonalisations.
change = rng.normal(size=(count, 2, 2)) + 1j * rng.normal(size=(count, 2, 2))
change = (change + change.conj().transpose(0, 2, 1)) / 2
h = 1e-5
shift = h * n_rand[:, None, None] * change
response = (np.linalg.eigvalsh(rho_rand + shift)
            - np.linalg.eigvalsh(rho_rand - shift)) / (2 * h * n_rand[:, None])
for column, sign in ((1, 1), (0, -1)):
    projector = 0.5 * (IDENTITY + sign * np.einsum("pi,iab->pab", direction, SIGMA))
    predicted = np.einsum("pab,pba->p", projector, change).real
    assert np.max(abs(response[:, column] - predicted)) < 1e-5

# Potential and parallelism from the energy alone.
largest_error, largest_sine = 0.0, 0.0
for functional in (exchange, exchange_correlation):
    v0_num, b_num = numerical_gradient(n_rand, m_rand, functional)
    v0, b = derived_potential(rho_rand, functional)[:2]
    scale = np.max(abs(v0))
    error = max(np.max(abs(v0_num - v0)), np.max(abs(b_num - b))) / scale
    sine = np.linalg.norm(np.cross(b_num, direction), axis=1) / np.linalg.norm(b_num, axis=1)
    assert error < 1e-6
    assert np.max(sine) < 1e-5
    assert np.all(np.einsum("pi,pi->p", b_num, m_rand) < 0)
    largest_error = max(largest_error, error)
    largest_sine = max(largest_sine, np.max(sine))

# Weak polarisation: b vanishes linearly with m.
n_test = np.array([100 / NM**3])
zeta = 0.01
m_test = n_test[:, None] * zeta * np.array([[0.6, 0.0, 0.8]])
b_weak = numerical_gradient(n_test, m_test, exchange)[1]
b_limit = -COULOMB * np.cbrt(3 * n_test / np.pi)[:, None] * m_test / (3 * n_test[:, None])
assert np.linalg.norm(b_weak - b_limit) < 1e-4 * np.linalg.norm(b_limit)

# Full polarisation: one-sided derivative; its remainder scales as h**(1/3).
rho_full = density_matrix(n_test, n_test[:, None] * np.array([[0.0, 0.0, 1.0]]))
chi = np.array([1, 1]) / np.sqrt(2)
h = 1e-9
rho_added = rho_full + h * n_test[0] * np.outer(chi, chi)
one_sided = (energy_density(rho_added, exchange)
             - energy_density(rho_full, exchange))[0] / (h * n_test[0])
expected = (chi @ derived_potential(rho_full, exchange)[2][0] @ chi).real
assert abs(one_sided / expected - 1) < 2e-3

# Sign of the spin splitting over a range of electron-gas radii r_s (bohr).
rs, zetas = np.meshgrid(np.linspace(0.5, 5, 40), np.linspace(0.01, 0.99, 50))
n_scan = 3 / (4 * np.pi * (rs.ravel() * BOHR)**3)
up_scan, down_scan = n_scan * (1 + zetas.ravel()) / 2, n_scan * (1 - zetas.ravel()) / 2
_, vp, vm = exchange_correlation(up_scan, down_scan)
_, xp, xm = exchange(up_scan, down_scan)
assert np.all(vp < vm)
splitting_ratio = (vp - vm) / (xp - xm)

# A time-reversed pair of arbitrary spinors carries no spin density.
spinor = rng.normal(size=(50, 2)) + 1j * rng.normal(size=(50, 2))
partner = np.einsum("ab,pb->pa", -1j * SIGMA[1], spinor.conj())
rho_pair = (np.einsum("pa,pb->pab", spinor, spinor.conj())
            + np.einsum("pa,pb->pab", partner, partner.conj()))
pair_m = np.einsum("iab,pba->pi", SIGMA, rho_pair).real
assert np.max(abs(pair_m)) < 1e-12
single_m = np.einsum("pa,iab,pb->pi", spinor.conj(), SIGMA, spinor).real
partner_m = np.einsum("pa,iab,pb->pi", partner.conj(), SIGMA, partner).real
assert np.allclose(partner_m, -single_m, atol=1e-12)

# Two-electron model: oscillator orbitals with spins along z and x.
a = 0.1 * NM
axis = np.linspace(-3.9, 3.9, 20)
X, Y, Z = [c.ravel() for c in np.meshgrid(axis, axis, axis, indexing="ij")]
weight = ((axis[1] - axis[0]) * a)**3
phi0 = np.exp(-(X**2 + Y**2 + Z**2) / 2) / (np.pi**0.75 * a**1.5)
phi1 = np.sqrt(2) * X * phi0
orbitals = np.array([phi0[:, None] * np.array([1, 0]), phi1[:, None] * chi], dtype=complex)
overlap = weight * np.einsum("ipa,jpa->ij", orbitals.conj(), orbitals)
assert np.max(abs(overlap - np.eye(2))) < 1e-4

# Orbital variation of the integrated exchange-correlation energy against
# the derived matrix.
variation = np.array([
    phi0[:, None] * np.column_stack([0.5 + 0.2j * Y, 0.4 + 0.3 * X + 0.2j]),
    phi0[:, None] * np.column_stack([0.3 * X - 0.1j, 0.6 * X + 0.2j * Z])])


def grid_density(orbs):
    return np.einsum("ipa,ipb->pab", orbs, orbs.conj())


def total_energy(orbs):
    return weight * np.sum(energy_density(grid_density(orbs), exchange_correlation))


h = 1e-4
slope_numeric = (total_energy(orbitals + h * variation)
                 - total_energy(orbitals - h * variation)) / (2 * h)
V_grid = derived_potential(grid_density(orbitals), exchange_correlation)[2]
slope_formula = 2 * weight * np.einsum("ipa,pab,ipb->", variation.conj(), V_grid, orbitals).real
assert abs(slope_numeric / slope_formula - 1) < 1e-6

# Local quantities on the x axis of the model; the second index is x = a.
x_rel = np.array([0.5, 1.0, 1.5, 2.0])
d0 = np.exp(-x_rel**2) / (np.pi**1.5 * a**3)
d1 = 2 * x_rel**2 * d0
n_line = d0 + d1
m_line = np.column_stack([d1, 0 * d1, d0])
rho_line = density_matrix(n_line, m_line)
v0_x, b_x, V_x, vp_x, vm_x = derived_potential(rho_line, exchange)
v0_xc, b_xc, V_xc, vp_xc, vm_xc = derived_potential(rho_line, exchange_correlation)
b_line_x = numerical_gradient(n_line, m_line, exchange)[1]
b_line = numerical_gradient(n_line, m_line, exchange_correlation)[1]
angle_m = np.degrees(np.arctan2(m_line[:, 0], m_line[:, 2]))
angle_b = np.degrees(np.arctan2(-b_line[:, 0], -b_line[:, 2]))
assert np.max(abs(angle_m - angle_b)) < 1e-3
assert np.allclose(b_line_x, b_x, rtol=0, atol=1e-6 * np.max(abs(v0_x)))

p = 1
eigenvalues = np.linalg.eigvalsh(rho_line[p])
e_local = energy_density(rho_line[p:p + 1], exchange)[0]
e_fixed_z = exchange((n_line[p] + m_line[p, 2]) / 2, (n_line[p] - m_line[p, 2]) / 2)[0]
e_fixed_x = exchange((n_line[p] + m_line[p, 0]) / 2, (n_line[p] - m_line[p, 0]) / 2)[0]
assert e_local < e_fixed_x < e_fixed_z


def show(label, value, unit, digits=4):
    print(f"{label} = {value:.{digits}f} {unit}")


show("oscillator length a", a / NM, "nm", 2)
print("Worked point: x = a, y = z = 0")
show("phi0^2", d0[p] * NM**3, "nm^-3")
show("phi1^2", d1[p] * NM**3, "nm^-3")
show("n", n_line[p] * NM**3, "nm^-3")
show("m_x", m_line[p, 0] * NM**3, "nm^-3")
show("m_z", m_line[p, 2] * NM**3, "nm^-3")
show("|m|", np.linalg.norm(m_line[p]) * NM**3, "nm^-3")
show("n_plus", eigenvalues[1] * NM**3, "nm^-3")
show("n_minus", eigenvalues[0] * NM**3, "nm^-3")
show("e^2/(4 pi eps0)", COULOMB / EV / NM, "eV nm", 6)
for name, v0v, bv, Vv, up, down in (("exchange", v0_x, b_x, V_x, vp_x, vm_x),
                                  ("exchange+correlation", v0_xc, b_xc, V_xc, vp_xc, vm_xc)):
    print("Potential at worked point:", name)
    show("  v_plus", up[p] / EV, "eV")
    show("  v_minus", down[p] / EV, "eV")
    show("  v0", v0v[p] / EV, "eV")
    show("  b_x", bv[p, 0] / EV, "eV")
    show("  b_z", bv[p, 2] / EV, "eV")
    show("  |b|", np.linalg.norm(bv[p]) / EV, "eV")
    show("  V_11", Vv[p, 0, 0].real / EV, "eV")
    show("  V_22", Vv[p, 1, 1].real / EV, "eV")
    show("  V_12 = V_21", Vv[p, 0, 1].real / EV, "eV")
    show("  |B|", np.linalg.norm(bv[p]) / MU_B, "T", 0)
print("Exchange energy density at worked point")
show("  local axis", e_local / EV * NM**3, "eV nm^-3", 3)
show("  fixed x axis", e_fixed_x / EV * NM**3, "eV nm^-3", 3)
show("  fixed z axis", e_fixed_z / EV * NM**3, "eV nm^-3", 3)
print("x/a, angle of m, angle of -b (deg from z), |b| (eV), with correlation")
for i in range(len(x_rel)):
    print(f"  {x_rel[i]:.1f}  {angle_m[i]:.4f}  {angle_b[i]:.4f}  "
          f"{np.linalg.norm(b_line[i]) / EV:.4f}")
show("orbital slope, numerical", slope_numeric / EV, "eV", 6)
show("orbital slope, formula", slope_formula / EV, "eV", 6)
print(f"random matrices tested = {count}")
print(f"largest relative potential error = {largest_error:.1e}")
print(f"largest sine of angle between b and m = {largest_sine:.1e}")
print(f"sign scan: r_s = {rs.min():.1f} to {rs.max():.1f} bohr, "
      f"|m|/n = {zetas.min():.2f} to {zetas.max():.2f}")
print(f"splitting ratio xc/exchange = {splitting_ratio.min():.3f} "
      f"to {splitting_ratio.max():.3f}")
print("no test failed")
```

Output:

```
oscillator length a = 0.10 nm
Worked point: x = a, y = z = 0
phi0^2 = 66.0664 nm^-3
phi1^2 = 132.1328 nm^-3
n = 198.1992 nm^-3
m_x = 132.1328 nm^-3
m_z = 66.0664 nm^-3
|m| = 147.7290 nm^-3
n_plus = 172.9641 nm^-3
n_minus = 25.2351 nm^-3
e^2/(4 pi eps0) = 1.439965 eV nm
Potential at worked point: exchange
  v_plus = -9.9542 eV
  v_minus = -5.2403 eV
  v0 = -7.5972 eV
  b_x = -2.1081 eV
  b_z = -1.0541 eV
  |b| = 2.3569 eV
  V_11 = -8.6513 eV
  V_22 = -6.5432 eV
  V_12 = V_21 = -2.1081 eV
  |B| = 40718 T
Potential at worked point: exchange+correlation
  v_plus = -10.8462 eV
  v_minus = -7.7625 eV
  v0 = -9.3043 eV
  b_x = -1.3791 eV
  b_z = -0.6895 eV
  |b| = 1.5419 eV
  V_11 = -9.9939 eV
  V_22 = -8.6148 eV
  V_12 = V_21 = -1.3791 eV
  |B| = 26637 T
Exchange energy density at worked point
  local axis = -1390.462 eV nm^-3
  fixed x axis = -1356.269 eV nm^-3
  fixed z axis = -1259.634 eV nm^-3
x/a, angle of m, angle of -b (deg from z), |b| (eV), with correlation
  0.5  26.5651  26.5651  1.5797
  1.0  63.4349  63.4349  1.5419
  1.5  77.4712  77.4712  1.3400
  2.0  82.8750  82.8750  0.8225
orbital slope, numerical = -14.756998 eV
orbital slope, formula = -14.756998 eV
random matrices tested = 200
largest relative potential error = 7.1e-09
largest sine of angle between b and m = 3.5e-09
sign scan: r_s = 0.5 to 5.0 bohr, |m|/n = 0.01 to 0.99
splitting ratio xc/exchange = 0.406 to 0.877
no test failed
```
